# Isolated hydroxyls on a randomly covered surface: a numerical check

```python
"""Isolated hydroxyls on a randomly covered flat surface.

Result under test: independent, uniformly placed points of density rho
have no neighbour within r with probability exp(-m), m = pi*rho*r^2.
Lengths are in nm, densities in nm^-2. Simulated boxes are periodic.
Also sized: finite hydroxyl size, patchiness, roughness, and removal
of close pairs by heating.
"""
import numpy as np
from scipy.integrate import quad
from scipy.spatial import cKDTree

rng = np.random.default_rng(20241)
rho = 2.0
r = 0.30


def neighbour_counts(points, box, radius):
    """Number of other points within radius of each point."""
    tree = cKDTree(points, boxsize=box)
    pairs = tree.query_pairs(radius, output_type="ndarray")
    return np.bincount(pairs.ravel(), minlength=len(points))


def isolated_fraction(points, box, radius):
    return np.mean(neighbour_counts(points, box, radius) == 0)


def finite_probability(number, area):
    return (1 - np.pi * r**2 / area) ** (number - 1)


def fraction_spread(number, area):
    """Standard deviation of the isolated fraction in one sample."""
    def integrand(s):
        lens = (2 * r**2 * np.arccos(s / (2 * r))
                - 0.5 * s * np.sqrt(max(4 * r**2 - s**2, 0.0)))
        union = 2 * np.pi * r**2 - lens
        return 2 * np.pi * s * (1 - union / area) ** (number - 2)
    near = quad(integrand, r, 2 * r, epsabs=1e-12, epsrel=1e-12)[0]
    far = ((area - 4 * np.pi * r**2)
           * (1 - 2 * np.pi * r**2 / area) ** (number - 2))
    both = (near + far) / area
    single = finite_probability(number, area)
    variance = single / number + (1 - 1 / number) * both - single**2
    return np.sqrt(variance)


def place_with_core(number, side, core):
    """Sequential random placement; trials closer than core are refused."""
    points = np.empty((number, 2))
    placed = 0
    while placed < number:
        trial = rng.random(2) * side
        delta = np.abs(points[:placed] - trial)
        delta = np.minimum(delta, side - delta)
        if placed == 0 or np.min(np.sum(delta**2, axis=1)) >= core**2:
            points[placed] = trial
            placed += 1
    return points


def condense_pairs(points, side, final_number):
    """Remove closest surviving pairs until final_number points remain."""
    tree = cKDTree(points, boxsize=side)
    pairs = tree.query_pairs(0.8, output_type="ndarray")
    delta = np.abs(points[pairs[:, 0]] - points[pairs[:, 1]])
    delta = np.minimum(delta, side - delta)
    distance = np.sqrt(np.sum(delta**2, axis=1))
    alive = np.ones(len(points), dtype=bool)
    remaining = len(points)
    last_distance = 0.0
    for k in np.argsort(distance):
        if remaining <= final_number:
            break
        i, j = pairs[k]
        if alive[i] and alive[j]:
            alive[i] = alive[j] = False
            remaining -= 2
            last_distance = distance[k]
    assert remaining == final_number
    return points[alive], last_distance


# Ideal random placement in a large box
m = np.pi * rho * r**2
p0 = np.exp(-m)
side = 40.0
number = int(rho * side**2)
runs = 60
counts, nearest = [], []
for _ in range(runs):
    pts = rng.random((number, 2)) * side
    counts.append(neighbour_counts(pts, side, r))
    nearest.append(cKDTree(pts, boxsize=side).query(pts, k=2)[0][:, 1])
counts = np.concatenate(counts)
nearest = np.concatenate(nearest)
sim_p0 = np.mean(counts == 0)
sim_p1 = np.mean(counts == 1)
sim_more = np.mean(counts >= 2)
p1 = m * p0
p_more = 1 - p0 - p1
assert abs(sim_p0 - p0) < 0.007       # several sampling errors
assert abs(sim_p1 - p1) < 0.007
assert abs(sim_more - p_more) < 0.007
assert abs(counts.mean() - m) < 0.012
assert round(100 * p0) == 57
assert sim_p0 > 1 - m + 0.1           # linear guess is too low

# Nearest-neighbour distance
mean_nn = 1 / (2 * np.sqrt(rho))
median_nn = np.sqrt(np.log(2) / (np.pi * rho))
mean_quad = quad(lambda s: np.exp(-np.pi * rho * s**2), 0, np.inf)[0]
assert abs(mean_quad - mean_nn) < 1e-8
assert abs(nearest.mean() - mean_nn) < 0.003
assert abs(np.median(nearest) - median_nn) < 0.003

# Finite patch: mean, spread and approach to the large-area limit
small_side = 10.0
small_number = int(rho * small_side**2)
fractions = np.array([
    isolated_fraction(rng.random((small_number, 2)) * small_side,
                      small_side, r) for _ in range(4000)])
small_p0 = finite_probability(small_number, small_side**2)
small_spread = fraction_spread(small_number, small_side**2)
large_spread = fraction_spread(20000, 100.0**2)
assert abs(fractions.mean() - small_p0) < 0.003
assert abs(fractions.std(ddof=1) / small_spread - 1) < 0.06
assert abs(small_spread / large_spread / 10 - 1) < 0.02
big = 100000
correction = big * ((big - 1) * np.log1p(-m / big) + m)
assert abs(correction - (m - m**2 / 2)) < 1e-4

# Sensitivity, checked by finite differences of the finite-N formula
area_test = 1.0e6
step = 1e-3
up = (1 - np.pi * (r * (1 + step))**2 / area_test) ** (2e6 - 1)
down = (1 - np.pi * (r * (1 - step))**2 / area_test) ** (2e6 - 1)
radius_slope = (np.log(up) - np.log(down)) / (2 * step)
more = (1 - np.pi * r**2 / area_test) ** (2e6 * (1 + step) - 1)
less = (1 - np.pi * r**2 / area_test) ** (2e6 * (1 - step) - 1)
density_slope = (np.log(more) - np.log(less)) / (2 * step)
assert abs(radius_slope + 2 * m) < 1e-4
assert abs(density_slope + m) < 1e-4

# Finite hydroxyl size
core_results = []
for core in (0.0, 0.20, 0.25, 0.28):
    values = [isolated_fraction(place_with_core(1800, 30.0, core), 30.0, r)
              for _ in range(8)]
    estimate = np.exp(-np.pi * rho * (r**2 - core**2))
    core_results.append((core, np.mean(values), estimate))
    assert abs(np.mean(values) - estimate) < (0.025 if core == 0 else 0.05)
assert all(a[1] < b[1] for a, b in zip(core_results, core_results[1:]))

# Patchy coverage: equal areas at two densities, same mean density
low, high = 1.0, 3.0
disc = np.pi * r**2
patchy = ((low * np.exp(-low * disc) + high * np.exp(-high * disc))
          / (low + high))
patch_values = []
for _ in range(15):
    left = rng.random((1800, 2)) * [30.0, 60.0]
    right = rng.random((5400, 2)) * [30.0, 60.0] + [30.0, 0.0]
    patch_values.append(isolated_fraction(np.vstack([left, right]), 60.0, r))
sim_patchy = np.mean(patch_values)
assert abs(sim_patchy - patchy) < 0.012   # sampling and patch borders
assert sim_patchy < p0 - 0.03

# Roughness: same number of hydroxyls on a larger, locally flat area
area_ratio = 1.1
rough = np.exp(-m / area_ratio)
rough_box = np.array([side * area_ratio, side])
sim_rough = np.mean([
    isolated_fraction(rng.random((number, 2)) * rough_box, rough_box, r)
    for _ in range(40)])
assert abs(sim_rough - rough) < 0.008

# Heating: closest pairs leave first, density falls from 4 to 2
start_density = 4.0
heated, reach = [], []
for _ in range(5):
    start = rng.random((int(start_density * side**2), 2)) * side
    survivors, last = condense_pairs(start, side, number)
    heated.append(isolated_fraction(survivors, side, r))
    reach.append(last)
assert np.mean(heated) > p0 + 0.2

print(f"Hydroxyl density: {rho:.1f} nm^-2")
print(f"Neighbour radius: {r:.2f} nm")
print(f"Disc area: {disc:.4f} nm^2")
print(f"Mean neighbour number m: {m:.4f}")
print(f"Isolated fraction, formula: {p0:.4f}")
print(f"Isolated fraction, formula: {100 * p0:.1f} percent")
print(f"Isolated fraction, simulation: {sim_p0:.4f}")
print(f"Simulated hydroxyls in total: {len(counts)}")
print(f"Linear guess 1 - m: {1 - m:.4f}")
print(f"Exactly one neighbour, formula: {p1:.4f}")
print(f"Exactly one neighbour, simulation: {sim_p1:.4f}")
print(f"Two or more neighbours, formula: {p_more:.4f}")
print(f"Two or more neighbours, simulation: {sim_more:.4f}")
print(f"Isolated hydroxyl density: {rho * p0:.3f} nm^-2")
print(f"Mean nearest distance, formula: {mean_nn:.4f} nm")
print(f"Mean nearest distance, simulation: {nearest.mean():.4f} nm")
print(f"Median nearest distance, formula: {median_nn:.4f} nm")
print(f"Median nearest, simulation: {np.median(nearest):.4f} nm")
print(f"Small patch: side {small_side:.0f} nm, N = {small_number}")
print(f"Small patch mean fraction, formula: {small_p0:.4f}")
print(f"Small patch mean, simulation: {fractions.mean():.4f}")
print(f"Small patch spread, formula: {small_spread:.4f}")
print(f"Small patch spread, simulation: {fractions.std(ddof=1):.4f}")
print(f"Spread for 100 nm side, N = 20000: {large_spread:.4f}")
print(f"Log slope with density: {density_slope:.4f}")
print(f"Log slope with radius: {radius_slope:.4f}")
for radius in (0.28, 0.32):
    value = np.exp(-np.pi * rho * radius**2)
    print(f"Isolated fraction for r = {radius:.2f} nm: {value:.4f}")
for core, simulated, estimate in core_results:
    print(f"Minimum distance {core:.2f} nm: simulation {simulated:.3f}, "
          f"annulus estimate {estimate:.3f}")
print(f"Patch densities: {low:.0f} and {high:.0f} nm^-2")
print(f"Patchy isolated fraction, formula: {patchy:.4f}")
print(f"Patchy isolated fraction, simulation: {sim_patchy:.4f}")
print(f"True-to-projected area ratio: {area_ratio:.1f}")
print(f"Rough-surface fraction, formula: {rough:.4f}")
print(f"Rough-surface fraction, simulation: {sim_rough:.4f}")
print(f"Density before heating: {start_density:.1f} nm^-2")
print(f"Last condensed pair distance: {np.mean(reach):.3f} nm")
print(f"Isolated fraction after condensation: {np.mean(heated):.3f}")
print("all tests passed")
```

Output:

```
Hydroxyl density: 2.0 nm^-2
Neighbour radius: 0.30 nm
Disc area: 0.2827 nm^2
Mean neighbour number m: 0.5655
Isolated fraction, formula: 0.5681
Isolated fraction, formula: 56.8 percent
Isolated fraction, simulation: 0.5676
Simulated hydroxyls in total: 192000
Linear guess 1 - m: 0.4345
Exactly one neighbour, formula: 0.3212
Exactly one neighbour, simulation: 0.3212
Two or more neighbours, formula: 0.1107
Two or more neighbours, simulation: 0.1112
Isolated hydroxyl density: 1.136 nm^-2
Mean nearest distance, formula: 0.3536 nm
Mean nearest distance, simulation: 0.3528 nm
Median nearest distance, formula: 0.3321 nm
Median nearest, simulation: 0.3322 nm
Small patch: side 10 nm, N = 200
Small patch mean fraction, formula: 0.5692
Small patch mean, simulation: 0.5689
Small patch spread, formula: 0.0431
Small patch spread, simulation: 0.0429
Spread for 100 nm side, N = 20000: 0.0043
Log slope with density: -0.5655
Log slope with radius: -1.1310
Isolated fraction for r = 0.28 nm: 0.6110
Isolated fraction for r = 0.32 nm: 0.5255
Minimum distance 0.00 nm: simulation 0.560, annulus estimate 0.568
Minimum distance 0.20 nm: simulation 0.706, annulus estimate 0.730
Minimum distance 0.25 nm: simulation 0.820, annulus estimate 0.841
Minimum distance 0.28 nm: simulation 0.921, annulus estimate 0.930
Patch densities: 1 and 3 nm^-2
Patchy isolated fraction, formula: 0.5096
Patchy isolated fraction, simulation: 0.5061
True-to-projected area ratio: 1.1
Rough-surface fraction, formula: 0.5981
Rough-surface fraction, simulation: 0.5957
Density before heating: 4.0 nm^-2
Last condensed pair distance: 0.263 nm
Isolated fraction after condensation: 0.846
all tests passed
```
